**Grain-boundary barrier with threshold-ionized deep donors**

The program tests the zero-bias law e²N_s² = 8ε[N_0φ + N_1(φ − E_1)] for φ ≥ E_1. Here φ is the barrier height, N_s the trapped electron density per area, N_0 the density of donors ionized everywhere, N_1 that of deep donors ionized where the band bending exceeds E_1, and ε the full permittivity. It solves Poisson's equation by finite differences with mobile electrons in Boltzmann statistics and thermal occupation of the deep donors, and asserts that the barriers of this model extrapolated to zero temperature agree with the law within 0.0001 eV above threshold, below threshold and without deep donors. It also asserts the two layer widths, the form of the law in atomic units and the closed finite-temperature relation at 300 K. The transmission routine is tested on an exactly solvable barrier, and the electrostatic kernel used for the fluctuations is tested against a sum over image charges. For the example, the output gives φ = 0.815 eV, compared with 1.33 eV without deep donors at the same N_s. Among the neglected effects it sizes, the largest is the lateral potential fluctuation from discrete charges, estimated at 0.16 eV rms for independently placed charges, without the screening response of the deep donors.

## Program and output

```python
"""Grain-boundary barrier with shallow and deep donors, zero bias.
Result under test, for phi >= E_1:
    e^2 N_s^2 = 8 eps [N_0 phi + N_1 (phi - E_1)]
phi : barrier height (energy)       N_s : trapped electrons per area
N_0 : donors ionized everywhere     N_1 : deep donors, ionized where the
E_1 : threshold band bending              band bending exceeds E_1
eps : full permittivity (relative permittivity times vacuum value)
Internal units: eV and nm. The independent road is a finite-difference
Poisson solution with mobile electrons and thermal donor occupation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

# Inputs: round model parameters
eps_r = 8.5
N0 = 5e17 * 1e-21          # nm^-3
N1 = 5e17 * 1e-21          # nm^-3
E1 = 0.3                   # eV
Ns = 5e12 * 1e-14          # nm^-2
Ns_low = 2e12 * 1e-14      # nm^-2, a case below threshold
mass = 0.3                 # electron masses
gap = 3.3                  # eV
grain = 10000.0            # nm
spin_g = 2.0               # neutral/ionized degeneracy ratio of deep donor

kB = const.k / const.e                                    # eV/K
coupling = const.e / (eps_r * const.epsilon_0) * 1e9      # e^2/eps, eV nm
hbar2_m = const.hbar**2 / (mass * const.m_e) / const.e * 1e18  # eV nm^2


def barrier(sheet, deep):
    """Barrier from the derived law, with its two branches."""
    shallow_only = coupling * sheet**2 / (8 * N0)
    if shallow_only <= E1:
        return shallow_only
    return (coupling * sheet**2 / 8 + deep * E1) / (N0 + deep)


# ---- Independent road: two-sided Poisson equation on a grid ----
h = 0.05
x = np.arange(-2000, 2001) * h
centre = 2000


def solve_poisson(sheet, deep, temperature, start):
    kT = kB * temperature
    bulk_n = N0 + deep * expit(-E1 / kT - np.log(spin_g))

    def residual(V):
        ionized = expit((V - E1) / kT - np.log(spin_g))
        electrons = bulk_n * np.exp(-V / kT)
        r = np.zeros_like(V)
        rho = N0 + deep * ionized - electrons
        r[1:-1] = V[2:] - 2 * V[1:-1] + V[:-2] - h**2 * coupling * rho[1:-1]
        r[centre] += h * coupling * sheet
        slope = (deep * ionized * (1 - ionized) + electrons) / kT
        return r, slope

    V = start.copy()
    with np.errstate(over="ignore", invalid="ignore"):
        for _ in range(400):
            r, slope = residual(V)
            bands = np.ones((3, len(V)))
            bands[1] = -2 - h**2 * coupling * slope
            bands[1, 0] = bands[1, -1] = 1.0
            bands[0, 1] = bands[2, -2] = 0.0
            step = solve_banded((1, 1), bands, -r)
            if np.max(np.abs(step)) < 1e-8:
                return V + step
            size, old = 1.0, np.linalg.norm(r)
            while size > 1e-8:
                new = np.linalg.norm(residual(V + size * step)[0])
                if new < (1 - 1e-4 * size) * old:
                    break
                size *= 0.5
            V = V + size * step
    raise RuntimeError("Poisson iteration did not converge")


def cool_down(sheet, deep):
    """Solutions at falling temperature, each started from the last."""
    V, found = np.zeros_like(x), {}
    for temperature in (300, 200, 140, 100, 60, 42, 30):
        V = solve_poisson(sheet, deep, temperature, V)
        found[temperature] = V
    return found


def to_zero_T(measure, found):
    """Remove the term linear in temperature."""
    return 2 * measure(found[30]) - measure(found[60])


def peak(V):
    return V[centre]


def threshold_position(V):
    right = V[centre:]
    i = np.where(right > E1)[0][-1]
    return h * (i + (right[i] - E1) / (right[i] - right[i + 1]))


def edge_position(V):
    """Depletion edge: field in the outer layer extrapolated to zero."""
    i = centre + np.argmin(np.abs(V[centre:] - E1 / 2))
    return x[i] + (V[i - 1] - V[i + 1]) / (2 * h) / (coupling * N0)


full = cool_down(Ns, N1)
low = cool_down(Ns_low, N1)
no_deep = cool_down(Ns, 0.0)

phi = barrier(Ns, N1)
phi_low = barrier(Ns_low, N1)
phi_no_deep = coupling * Ns**2 / (8 * N0)
phi_grid = to_zero_T(peak, full)
phi_low_grid = to_zero_T(peak, low)
phi_no_deep_grid = to_zero_T(peak, no_deep)
assert phi > E1 > phi_low
# tolerance covers the grid error of order coupling*N*h^2 and smearing
assert abs(phi_grid - phi) < 1e-4
assert abs(phi_low_grid - phi_low) < 1e-4
assert abs(phi_no_deep_grid - phi_no_deep) < 1e-4
assert peak(no_deep[300]) > peak(full[300])

# ---- Layer widths from charge balance ----
outer = np.sqrt(2 * E1 / (coupling * N0))
x1 = (Ns / 2 - N0 * outer) / (N0 + N1)
w = x1 + outer
x1_grid = to_zero_T(threshold_position, full)
w_grid = to_zero_T(edge_position, full)
assert abs(x1_grid - x1) < 0.05 and abs(w_grid - w) < 0.05
phi_moment = coupling / 2 * (N0 * w**2 + N1 * x1**2)
assert abs(phi_moment - phi) < 1e-10
peak_field = coupling * Ns / 2            # eV/nm
Ns_threshold = np.sqrt(8 * N0 * E1 / coupling)
assert abs(barrier(Ns_threshold * 1.000001, N1) - E1) < 1e-5


def profile(position):
    d = np.abs(position)
    inner = phi - peak_field * d + coupling * (N0 + N1) * d**2 / 2
    return np.where(d < x1, inner,
                    coupling * N0 / 2 * np.clip(w - d, 0, None)**2)


assert np.max(np.abs(profile(x) - full[30])) < 2 * kB * 30

# ---- The law in atomic units, eps = eps_r/(4 pi) ----
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
left = (Ns * bohr**2)**2
right_side = 2 * eps_r / np.pi * bohr**3 / hartree * (
    N0 * phi_grid + N1 * (phi_grid - E1))
assert abs(left / right_side - 1) < 3e-4   # grid error of phi_grid


# ---- Finite temperature ----
def warm_barrier(temperature, threshold):
    kT = kB * temperature
    n = N0 + N1 * expit(-threshold / kT - np.log(spin_g))

    def balance(p):
        deep = kT * (np.logaddexp(np.log(spin_g), (p - threshold) / kT)
                     - np.logaddexp(np.log(spin_g), -threshold / kT))
        return (N0 * p + N1 * deep - n * kT * (1 - np.exp(-p / kT))
                - coupling * Ns**2 / 8)
    return brentq(balance, 0.01, 3.0)


kT = kB * 300
phi_300 = warm_barrier(300, E1)
assert abs(phi_300 - peak(full[300])) < 1e-4
shift_linear = kT * (N0 + N1 * np.log(spin_g)) / (N0 + N1)
assert abs(phi_300 - phi - shift_linear) < 1e-4


def fermi_half(eta):
    top = max(eta, 0) + 45
    return quad(lambda t: np.sqrt(t) * expit(eta - t), 0, top,
                limit=200)[0] / gamma(1.5)


def band_density(temperature):
    return 2 * (kB * temperature / (2 * np.pi * hbar2_m))**1.5


def fermi_depth(temperature):
    ratio = N0 / band_density(temperature)
    eta = brentq(lambda e: fermi_half(e) - ratio, -15, 10)
    return -eta * kB * temperature


zeta_300, zeta_400 = fermi_depth(300), fermi_depth(400)
E1_400 = E1 + zeta_300 - zeta_400
phi_400 = warm_barrier(400, E1_400)
electron_term = kT * band_density(300) * quad(
    lambda v: fermi_half(-zeta_300 / kT - v), 0, 40, limit=100)[0]
shift_degenerate = (electron_term - N0 * kT) / (N0 + N1)


# ---- Tunnelling: numerical transmission of the barrier ----
def transmission(potential, energies):
    """March from the transmitted wave back to the incident side."""
    k = np.sqrt(2 * energies / hbar2_m)
    before, now = np.ones_like(k) + 0j, np.exp(-1j * k * h)
    f = [h**2 / 12 * 2 * (energies - v) / hbar2_m for v in potential]
    for i in range(1, len(potential) - 1):
        after = (2 * (1 - 5 * f[i]) * now - (1 + f[i - 1]) * before)
        before, now = now, after / (1 + f[i + 1])
    incident = np.abs(now - before * np.exp(1j * k * h)) / (2 * np.sin(k * h))
    return 1 / incident**2


# check on the solvable barrier V0/cosh^2(alpha x)
alpha, V0 = 0.5, 0.1
xt = np.arange(-1200, 1201) * h
E_test = np.array([0.05, 0.08, 0.1, 0.15])
s = np.sinh(np.pi * np.sqrt(2 * E_test / hbar2_m) / alpha)**2
c = np.cosh(np.pi / 2 * np.sqrt(8 * V0 / (hbar2_m * alpha**2) - 1))**2
T_num = transmission(V0 / np.cosh(alpha * xt)**2, E_test)
assert np.max(np.abs(T_num / (s / (s + c)) - 1)) < 1e-3

xb = np.arange(-1000, 1001) * h
energies = np.linspace(phi - 0.35, phi + 15 * kT, 700)
weight = np.exp((phi - energies) / kT) / kT
current_ratio = trapezoid(transmission(profile(xb), energies) * weight,
                          energies)
lowering = kT * np.log(current_ratio)


# ---- Potential fluctuations from discrete charges ----
def kernel(q, z):
    """In-plane Fourier potential at the boundary of a unit charge at
    distance z, with grounded planes at both depletion edges."""
    return (np.exp(-q * z) * (1 - np.exp(-2 * q * (w - z)))
            / (1 + np.exp(-2 * q * w)) / (2 * q))


# check against the sum over image charges
z_test = 10.0
direct = quad(lambda q: q * kernel(q, z_test) / (2 * np.pi), 1e-9, 5,
              limit=300)[0]
n = np.arange(-2000, 2001)
sign = np.where(n % 2 == 0, 1.0, -1.0)
images = sign / np.abs(2 * n * w + sign * z_test) / (4 * np.pi)
image_sum = (images.sum() + images[1:-1].sum()) / 2
assert abs(direct / image_sum - 1) < 1e-4

smooth = np.sqrt(hbar2_m / kT)
q = np.linspace(1e-5, 6 / smooth, 3000)
filter_q = coupling**2 * q * np.exp(-(q * smooth)**2) / (2 * np.pi)
z_in, z_out = np.linspace(0, x1, 200), np.linspace(x1, w, 200)
donor_sum = 2 * (
    (N0 + N1) * trapezoid(kernel(q[:, None], z_in)**2, z_in, axis=1)
    + N0 * trapezoid(kernel(q[:, None], z_out)**2, z_out, axis=1))
sigma_donor = np.sqrt(trapezoid(filter_q * donor_sum, q))
sigma_sheet = np.sqrt(trapezoid(filter_q * Ns * kernel(q, 0.0)**2, q))
sigma_total = np.hypot(sigma_donor, sigma_sheet)

# ---- Output ----
print("INPUTS")
print(f"relative permittivity: {eps_r}")
print(f"N_0: {N0*1e21:.2e} cm^-3")
print(f"N_1: {N1*1e21:.2e} cm^-3")
print(f"E_1: {E1:.3f} eV")
print(f"N_s: {Ns*1e14:.2e} cm^-2")
print(f"effective mass: {mass} m_e; gap: {gap} eV")
print(f"grain size: {grain/1000:.0f} um")
print("BARRIER, SHARP-THRESHOLD LAW")
print(f"e^2/eps: {coupling:.4f} eV nm")
print(f"e^2 N_s^2/(8 eps N_0): {phi_no_deep:.4f} eV")
print(f"threshold N_s*: {Ns_threshold*1e14:.3e} cm^-2")
print(f"phi: {phi:.4f} eV = {phi/hartree:.5f} hartree")
print(f"phi without deep donors: {phi_no_deep:.4f} eV")
print(f"low N_s: {Ns_low*1e14:.2e} cm^-2, phi: {phi_low:.4f} eV")
print(f"outer layer width: {outer:.2f} nm")
print(f"inner layer width x_1: {x1:.2f} nm")
print(f"total width w per side: {w:.2f} nm = {10*w:.1f} angstrom")
print(f"phi from charge moment: {phi_moment:.4f} eV")
print(f"peak field: {peak_field*10:.3f} MV/cm")
print("POISSON SOLUTION ON THE GRID")
for temperature in (300, 60, 30):
    print(f"phi at {temperature} K: {peak(full[temperature]):.5f} eV")
print(f"phi extrapolated to 0 K: {phi_grid:.5f} eV")
print(f"same, low N_s: {phi_low_grid:.5f} eV")
print(f"same, no deep donors: {phi_no_deep_grid:.5f} eV")
print(f"x_1 extrapolated to 0 K: {x1_grid:.3f} nm")
print(f"w extrapolated to 0 K: {w_grid:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"kT at 300 K: {kT:.5f} eV")
print(f"phi at 300 K, first integral: {phi_300:.5f} eV")
print(f"thermal shift, leading order: {shift_linear:.5f} eV")
print(f"bulk Fermi depth at 300 K: {zeta_300:.4f} eV")
print(f"deep level depth: {E1+zeta_300:.4f} eV")
print(f"bulk Fermi depth at 400 K: {zeta_400:.4f} eV")
print(f"E_1 at 400 K: {E1_400:.4f} eV")
print(f"phi at 400 K: {phi_400:.4f} eV")
print(f"N_0/band density at 300 K: {N0/band_density(300):.3f}")
print(f"degeneracy shift of phi: {shift_degenerate:.6f} eV")
print(f"current/thermionic current: {current_ratio:.2f}")
print(f"equivalent barrier lowering: {lowering:.4f} eV")
print(f"mean donor spacing: {(N0+N1)**(-1/3):.1f} nm")
print(f"smoothing length: {smooth:.2f} nm")
print(f"rms fluctuation, donors: {sigma_donor:.3f} eV")
print(f"rms fluctuation, interface: {sigma_sheet:.3f} eV")
print(f"rms fluctuation, total: {sigma_total:.3f} eV")
print(f"gap minus phi: {gap-phi:.2f} eV")
print(f"both layers/grain size: {2*w/grain:.4f}")
print("success")
```

Printed output:

```
INPUTS
relative permittivity: 8.5
N_0: 5.00e+17 cm^-3
N_1: 5.00e+17 cm^-3
E_1: 0.300 eV
N_s: 5.00e+12 cm^-2
effective mass: 0.3 m_e; gap: 3.3 eV
grain size: 10 um
BARRIER, SHARP-THRESHOLD LAW
e^2/eps: 2.1288 eV nm
e^2 N_s^2/(8 eps N_0): 1.3305 eV
threshold N_s*: 2.374e+12 cm^-2
phi: 0.8153 eV = 0.02996 hartree
phi without deep donors: 1.3305 eV
low N_s: 2.00e+12 cm^-2, phi: 0.2129 eV
outer layer width: 23.74 nm
inner layer width x_1: 13.13 nm
total width w per side: 36.87 nm = 368.7 angstrom
phi from charge moment: 0.8153 eV
peak field: 0.532 MV/cm
POISSON SOLUTION ON THE GRID
phi at 300 K: 0.83715 eV
phi at 60 K: 0.81964 eV
phi at 30 K: 0.81745 eV
phi extrapolated to 0 K: 0.81526 eV
same, low N_s: 0.21288 eV
same, no deep donors: 1.33052 eV
x_1 extrapolated to 0 K: 13.130 nm
w extrapolated to 0 K: 36.873 nm
NEGLECTED EFFECTS
kT at 300 K: 0.02585 eV
phi at 300 K, first integral: 0.83715 eV
thermal shift, leading order: 0.02189 eV
bulk Fermi depth at 300 K: 0.0534 eV
deep level depth: 0.3534 eV
bulk Fermi depth at 400 K: 0.0866 eV
E_1 at 400 K: 0.2668 eV
phi at 400 K: 0.8278 eV
N_0/band density at 300 K: 0.121
degeneracy shift of phi: 0.000276 eV
current/thermionic current: 5.83
equivalent barrier lowering: 0.0456 eV
mean donor spacing: 10.0 nm
smoothing length: 3.13 nm
rms fluctuation, donors: 0.072 eV
rms fluctuation, interface: 0.147 eV
rms fluctuation, total: 0.164 eV
gap minus phi: 2.48 eV
both layers/grain size: 0.0074
success
```
